# Hong-Ou-Mandel visibility at a lossless 60:40 beam splitter: a program that tests the result

```python
"""Hong-Ou-Mandel visibility at a lossless, unbalanced beam splitter.

Result under test: one photon enters each input port. With intensity
transmittance T, reflectance R = 1 - T and internal-state overlap I,
    coincidence probability  P = T^2 + R^2 - 2 T R I,
    visibility               V = 1 - P(I)/P(0) = 2 T R I / (T^2 + R^2).
For T = 0.6 and I = 1 this is 12/13.
The independent side is a Fock-space simulation: the beam-splitter generator
is exponentiated and the output photons are counted.
Also tested: overlap of photons with dephasing, detuning and delay, and the
effect of extra photons and dark counts.
Gamma = decay rate (1/lifetime), gamma_star = pure dephasing rate.
"""
from fractions import Fraction
import numpy as np
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.constants import c, h, e

rng = np.random.default_rng(7)


def splitter_unitary(T, phase, dim):
    """Two-path unitary, exact for total photon number below dim."""
    low = np.diag(np.sqrt(np.arange(1, dim)), 1)
    a, b = np.kron(low, np.eye(dim)), np.kron(np.eye(dim), low)
    hop = np.exp(1j * phase) * a.T @ b
    return expm(np.arccos(np.sqrt(T)) * (hop - hop.conj().T))


# Four modes, each holding 0..2 photons: (path a, path b) for internal state 0,
# then (path a, path b) for internal state 1.
LOW3 = np.diag(np.sqrt(np.arange(1, 3)), 1)


def create(mode):
    op = np.eye(1)
    for k in range(4):
        op = np.kron(op, LOW3.T if k == mode else np.eye(3))
    return op


CREATE = [create(k) for k in range(4)]
OCC = np.indices((3, 3, 3, 3)).reshape(4, -1)
N_A, N_B = OCC[0] + OCC[2], OCC[1] + OCC[3]


def simulate_pair(u, v, T, phase=0.3):
    """Probabilities of (one in each output, both in a, both in b)."""
    vacuum = np.zeros(81, complex)
    vacuum[0] = 1
    photon_b = v[0] * CREATE[1] + v[1] * CREATE[3]
    photon_a = u[0] * CREATE[0] + u[1] * CREATE[2]
    U = splitter_unitary(T, phase, 3)
    prob = np.abs(np.kron(U, U) @ (photon_a @ (photon_b @ vacuum)))**2
    return tuple(prob[(N_A == i) & (N_B == j)].sum()
                 for i, j in ((1, 1), (2, 0), (0, 2)))


def coincidence(T, I):
    return T**2 + (1 - T)**2 - 2 * T * (1 - T) * I


def visibility(T, I=1.0):
    return 2 * T * (1 - T) * I / (T**2 + (1 - T)**2)


def random_state():
    z = rng.normal(size=2) + 1j * rng.normal(size=2)
    return z / np.linalg.norm(z)


# --- Pure internal states, random splitting ratio and phase
for _ in range(20):
    u, v = random_state(), random_state()
    T, phase = rng.uniform(0.05, 0.95), rng.uniform(0, 2 * np.pi)
    I = abs(np.vdot(u, v))**2
    both, aa, bb = simulate_pair(u, v, T, phase)
    assert abs(both - coincidence(T, I)) < 1e-10
    assert abs(aa - T * (1 - T) * (1 + I)) < 1e-10
    assert abs(bb - T * (1 - T) * (1 + I)) < 1e-10

# --- Mixed internal states: the overlap is the trace of the product
weights1, weights2 = np.array([0.3, 0.7]), np.array([0.55, 0.45])
states1 = [random_state() for _ in range(2)]
states2 = [random_state() for _ in range(2)]
rho1 = sum(w * np.outer(s, s.conj()) for w, s in zip(weights1, states1))
rho2 = sum(w * np.outer(s, s.conj()) for w, s in zip(weights2, states2))
mixed = sum(w1 * w2 * simulate_pair(s1, s2, 0.6)[0]
            for w1, s1 in zip(weights1, states1)
            for w2, s2 in zip(weights2, states2))
assert abs(mixed - coincidence(0.6, np.trace(rho1 @ rho2).real)) < 1e-10

# --- The 60:40 splitter
T0 = 0.6
R0 = 1 - T0
same, other = np.array([1, 0]), np.array([0, 1])
ind = simulate_pair(same, same, T0)
dist = simulate_pair(same, other, T0)
V0 = 1 - ind[0] / dist[0]
V_exact = 1 - (Fraction(3, 5) - Fraction(2, 5))**2 / (
    Fraction(3, 5)**2 + Fraction(2, 5)**2)
assert abs(V0 - visibility(T0)) < 1e-10
assert abs(V0 - float(V_exact)) < 1e-10
swapped = 1 - (simulate_pair(same, same, R0)[0]
               / simulate_pair(same, other, R0)[0])
assert abs(swapped - V0) < 1e-10
for T in (0.5, 0.58, 0.62, 0.8):
    eps = 2 * T - 1
    V_sim = 1 - (simulate_pair(same, same, T)[0]
                 / simulate_pair(same, other, T)[0])
    assert abs(V_sim - (1 - eps**2) / (1 + eps**2)) < 1e-10
V_fringe = (dist[0] - ind[0]) / (dist[0] + ind[0])

# --- Source parameters: rough T-centre regime, chosen homogeneous width
wavelength = 1326e-9
lifetime = 1e-6
width_total = 1e6
Gamma = 1 / lifetime
width_natural = Gamma / (2 * np.pi)
gamma_star = (2 * np.pi * width_total - Gamma) / 2
I_deph = Gamma / (Gamma + 2 * gamma_star)

# Dephasing overlap from randomly drifting phases (time in lifetimes)
g = gamma_star * lifetime
step = 0.01
t = (np.arange(1500) + 0.5) * step
pairs = 4000
sigma = np.sqrt(2 * g * step)
phase1 = np.cumsum(rng.normal(0, sigma, (pairs, t.size)), axis=1)
phase2 = np.cumsum(rng.normal(0, sigma, (pairs, t.size)), axis=1)
overlaps = np.abs(np.exp(1j * (phase1 - phase2)) @ (np.exp(-t) * step))**2
I_mc, I_err = overlaps.mean(), overlaps.std() / np.sqrt(pairs)
# five standard errors, plus the time-step error of order 1e-3
assert abs(I_mc - I_deph) < 5 * I_err + 1e-3
del phase1, phase2

# Purity and spectral half-width from the discretised density matrix
rho = (np.exp(-(t[:, None] + t[None, :]) / 2)
       * np.exp(-g * np.abs(t[:, None] - t[None, :])))
purity = (rho**2).sum() * step**2
assert abs(purity - I_deph) < 1e-3  # time-step error


def spectrum(omega):
    wave = np.exp(1j * omega * t)
    return (wave.conj() @ (rho @ wave)).real * step**2


half_width = np.pi * width_total * lifetime
assert abs(spectrum(half_width) / spectrum(0) - 0.5) < 3e-3


# --- Detuned and delayed photons without dephasing
def overlap_pure(delta, tau):
    """delta = angular detuning and tau = delay, in lifetime units."""
    return np.exp(-tau) / (1 + delta**2)


for delta, tau in ((0.0, 0.4), (0.63, 0.0), (1.7, 0.8)):
    re = quad(lambda x: np.exp(-x + tau / 2) * np.cos(delta * x), tau, 50,
              limit=200)[0]
    im = quad(lambda x: np.exp(-x + tau / 2) * np.sin(delta * x), tau, 50,
              limit=200)[0]
    assert abs(re**2 + im**2 - overlap_pure(delta, tau)) < 1e-7

detuning = 0.1e6
I_det = overlap_pure(2 * np.pi * detuning * lifetime, 0)
detuning_pm = wavelength**2 * detuning / c * 1e12
path, group_index = 1e-3, 4.0
delay = path * group_index / c
I_delay = overlap_pure(0, delay / lifetime)


# --- Extra photons in the same internal state as the wanted ones, low detection
# efficiency: rate proportional to <n_a n_b>
def visibility_g2(T, g2):
    return 2 * T * (1 - T) / (T**2 + (1 - T)**2 + 2 * T * (1 - T) * g2)


U5 = np.abs(splitter_unitary(T0, 0.4, 5))**2
n_a, n_b = np.indices((5, 5)).reshape(2, -1)


def moments(p, q):
    """<n_a>, <n_b>, <n_a n_b> at the outputs; p, q = input distributions."""
    inp = np.zeros((5, 5))
    inp[:3, :3] = np.outer(p, q)
    out = U5 @ inp.ravel()
    return out @ n_a, out @ n_b, out @ (n_a * n_b)


empty = [1, 0, 0]
for p in ([0.3, 0.69, 0.01], [0.5, 0.4, 0.1]):
    mean = p[1] + 2 * p[2]
    g2 = 2 * p[2] / mean**2
    a1, b1, ab1 = moments(p, empty)
    a2, b2, ab2 = moments(empty, p)
    rate_dist = ab1 + ab2 + a1 * b2 + a2 * b1
    V_sim = 1 - moments(p, p)[2] / rate_dist
    assert abs(V_sim - visibility_g2(T0, g2)) < 1e-10
g2_example = 0.02
V_g2 = visibility_g2(T0, g2_example)


# --- Dark counts: enumerate clicks of on/off detectors
def click_rate(outcome, eff_a, eff_b, dark):
    def click(n, eff):
        return 1 - (1 - dark) * (1 - eff)**n
    return sum(p * click(i, eff_a) * click(j, eff_b)
               for p, (i, j) in zip(outcome, ((1, 1), (2, 0), (0, 2))))


eff, dark_rate, window = 0.01, 10.0, 5e-6
dark = dark_rate * window
V_dark = 1 - (click_rate(ind, eff, eff, dark)
              / click_rate(dist, eff, eff, dark))
ratio = dark / eff
V_dark_formula = 2 * T0 * R0 / (T0**2 + R0**2 + 2 * ratio + ratio**2)
assert abs(V_dark - V_dark_formula) < 2e-4  # formula is leading order in eff
# Loss alone, even unequal in the two arms, leaves the visibility unchanged
V_loss = 1 - click_rate(ind, 0.3, 0.7, 0) / click_rate(dist, 0.3, 0.7, 0)
assert abs(V_loss - V0) < 1e-10

# Dephasing is the largest of the neglected effects that are sized here
V_deph = visibility(T0, I_deph)
V_det, V_delay = visibility(T0, I_det), visibility(T0, I_delay)
V_58, V_62 = visibility(0.58), visibility(0.62)
assert V_deph < min(V_det, V_delay, V_g2, V_dark, V_58, V_62)

n_pairs = 100000
print("IDEAL 60:40 SPLITTER")
print(f"transmittance T = {T0:.2f}, reflectance R = {R0:.2f}")
print(f"both-transmitted probability T^2 = {T0**2:.4f}")
print(f"both-reflected probability R^2 = {R0**2:.4f}")
print(f"interference term 2TR = {2 * T0 * R0:.4f}")
print(f"coincidence probability, identical = {ind[0]:.4f}")
print(f"coincidence probability, distinguishable = {dist[0]:.4f}")
print(f"each bunched outcome, identical = {ind[1]:.4f}")
print(f"each bunched outcome, distinguishable = {dist[1]:.4f}")
print(f"visibility (simulated) = {V0:.6f} = {100 * V0:.2f} percent")
print(f"visibility as a fraction = {V_exact}")
print(f"fringe-type ratio, same data = {V_fringe:.4f}")
print(f"photon pairs = {n_pairs}")
print(f"mean coincidences, identical = {n_pairs * ind[0]:.0f}")
print(f"mean coincidences, distinguishable = {n_pairs * dist[0]:.0f}")
print("SOURCE (rough T-centre regime)")
print(f"wavelength = {wavelength * 1e9:.0f} nm")
print(f"photon energy = {h * c / wavelength / e:.3f} eV")
print(f"lifetime = {lifetime * 1e6:.1f} us")
print(f"natural linewidth = {width_natural / 1e6:.4f} MHz")
print("NEGLECTED EFFECTS, ONE AT A TIME")
print(f"homogeneous linewidth (chosen) = {width_total / 1e6:.1f} MHz")
print(f"pure dephasing rate = {gamma_star / 1e6:.3f} per us")
print(f"overlap with dephasing, formula = {I_deph:.4f}")
print(f"overlap, random phases = {I_mc:.4f} +- {I_err:.4f}")
print(f"visibility with dephasing = {V_deph:.4f}")
print(f"detuning (chosen) = {detuning / 1e6:.2f} MHz")
print(f"detuning as wavelength shift = {detuning_pm:.2e} pm")
print(f"overlap with detuning = {I_det:.4f}")
print(f"visibility with detuning = {V_det:.4f}")
print(f"path mismatch = {path * 1e3:.1f} mm, group index = {group_index:.1f}")
print(f"delay = {delay * 1e12:.2f} ps")
print(f"visibility loss from delay = {V0 - V_delay:.2e}")
print(f"g2(0) (chosen) = {g2_example:.3f}")
print(f"visibility with extra photons = {V_g2:.4f}")
print(f"detection probability per photon = {eff:.3f}")
print(f"dark rate = {dark_rate:.0f} per s, window = {window * 1e6:.1f} us")
print(f"dark probability per window = {dark:.2e}")
print(f"visibility with dark counts = {V_dark:.4f}")
print(f"visibility at T = 0.58: {V_58:.4f}")
print(f"visibility at T = 0.62: {V_62:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
IDEAL 60:40 SPLITTER
transmittance T = 0.60, reflectance R = 0.40
both-transmitted probability T^2 = 0.3600
both-reflected probability R^2 = 0.1600
interference term 2TR = 0.4800
coincidence probability, identical = 0.0400
coincidence probability, distinguishable = 0.5200
each bunched outcome, identical = 0.4800
each bunched outcome, distinguishable = 0.2400
visibility (simulated) = 0.923077 = 92.31 percent
visibility as a fraction = 12/13
fringe-type ratio, same data = 0.8571
photon pairs = 100000
mean coincidences, identical = 4000
mean coincidences, distinguishable = 52000
SOURCE (rough T-centre regime)
wavelength = 1326 nm
photon energy = 0.935 eV
lifetime = 1.0 us
natural linewidth = 0.1592 MHz
NEGLECTED EFFECTS, ONE AT A TIME
homogeneous linewidth (chosen) = 1.0 MHz
pure dephasing rate = 2.642 per us
overlap with dephasing, formula = 0.1592
overlap, random phases = 0.1601 +- 0.0019
visibility with dephasing = 0.1469
detuning (chosen) = 0.10 MHz
detuning as wavelength shift = 5.86e-04 pm
overlap with detuning = 0.7170
visibility with detuning = 0.6618
path mismatch = 1.0 mm, group index = 4.0
delay = 13.34 ps
visibility loss from delay = 1.23e-05
g2(0) (chosen) = 0.020
visibility with extra photons = 0.9063
detection probability per photon = 0.010
dark rate = 10 per s, window = 5.0 us
dark probability per window = 5.00e-05
visibility with dark counts = 0.9057
visibility at T = 0.58: 0.9501
visibility at T = 0.62: 0.8911
ALL CHECKS PASSED
```
